# Local Convergence of the Roothaan Iteration and the Hartree--Fock Energy Hessian: a numerical check

```python
# Local convergence of undamped Roothaan iteration, real closed-shell Hartree-Fock, atomic units.
# D = occupied projector (Loewdin basis), F(D) = h + 2J - X, step: D' = projector on the lowest
# nocc eigenvectors of F(D) + b(1-D).  kappa_ai = occupied-virtual rotation about a fixed point D0.
# Omega_ai = e_a - e_i > 0,  K_ai,bj = 4(ai|bj) - (ab|ij) - (aj|bi),  lam = eigenvalues of Omega^-1 K.
# Claims: kappa' = (Omega+b)^-1 (b-K) kappa (multiplier -lam for b=0); energy Hessian = 4(Omega+K);
# number of negative Hessian eigenvalues = number of lam < -1; stable iff max|lam| < 1;
# damping limit alpha* = 2/(1+lam_max) for positive lam_max; shift limit b* = max eig(K-Omega)/2; saddles stay unstable.
import numpy as np
from scipy.linalg import expm, eigh
from scipy.optimize import brentq
from scipy.constants import physical_constants as pc
from pyscf import gto, scf
BOHR_A = pc['Bohr radius'][0]*1e10
rng = np.random.default_rng(1)
norm = np.linalg.norm

class System:
    def __init__(s, atom, basis):
        s.mol = mol = gto.M(atom=atom, basis=basis, unit='Bohr', verbose=0)
        w, v = eigh(mol.intor('int1e_ovlp'))
        s.X, s.Sh = v@np.diag(w**-.5)@v.T, v@np.diag(w**.5)@v.T
        s.hao = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
        s.h = s.X@s.hao@s.X
        s.g = np.einsum('pqrs,pi,qj,rk,sl->ijkl', mol.intor('int2e'), s.X, s.X, s.X, s.X, optimize=True)
        s.n, s.no = mol.nao, mol.nelectron//2
        s.G = (2*s.g - s.g.transpose(0, 2, 1, 3)).reshape(s.n**2, s.n**2)
        s.enuc = mol.energy_nuc()
    def fock(s, D): return s.h + (s.G@D.ravel()).reshape(s.n, s.n)
    def energy(s, D): return np.sum(D*(s.h + s.fock(D))) + s.enuc
    def step(s, D, b=0.0):
        c = np.linalg.eigh(s.fock(D) + b*(np.eye(s.n) - D))[1][:, :s.no]
        return c@c.T
    def run(s, D, steps, b=0.0, alpha=1.0, perms=()):
        for _ in range(steps):
            D = (1 - alpha)*D + alpha*s.step(D, b)
            for p in perms: D = (D + D[np.ix_(p, p)])/2
        return D
    def analyse(s, D0):
        s.D0, no = D0, s.no
        assert norm(s.step(D0) - D0) < 1e-10          # aufbau fixed point
        s.e, s.C = np.linalg.eigh(s.fock(D0))
        s.gm = g = np.einsum('pqrs,pi,qj,rk,sl->ijkl', s.g, s.C, s.C, s.C, s.C, optimize=True)
        o, v = slice(0, no), slice(no, s.n)
        s.m = no*(s.n - no)
        s.K = (4*g[v, o, v, o] - np.einsum('abij->aibj', g[v, v, o, o])
               - np.einsum('ajbi->aibj', g[v, o, v, o])).reshape(s.m, s.m)
        s.Om = (s.e[v, None] - s.e[None, o]).ravel()
        assert s.Om.min() > 1e-2
        s.lam, y = np.linalg.eigh(s.K/np.sqrt(np.outer(s.Om, s.Om)))
        s.vec = y/np.sqrt(s.Om)[:, None]; s.vec /= norm(s.vec, axis=0)
        s.E0 = s.energy(D0)
        s.bstar = np.linalg.eigvalsh(s.K - np.diag(s.Om))[-1]/2
        return s
    def rot(s, k):
        A = np.zeros((s.n, s.n)); k = k.reshape(-1, s.no)
        A[s.no:, :s.no] = k; A[:s.no, s.no:] = -k.T
        c = s.C@expm(A)[:, :s.no]
        return c@c.T
    def ov(s, M): return (s.C[:, s.no:].T@M@s.C[:, :s.no]).ravel()
    def noisy(s, size):
        k = rng.uniform(0.5, 1.0, s.m)
        return s.rot(size*k/norm(k))

def fd_jac(f, m, h=1e-5):
    return np.array([(f(h*u) - f(-h*u))/(2*h) for u in np.eye(m)]).T

def verify(s, name):
    dm = 2*s.X@s.D0@s.X
    vj, vk = scf.hf.get_jk(s.mol, dm)
    assert abs(np.sum(dm*(s.hao + vj/2 - vk/4)) + s.enuc - s.E0) < 1e-9
    assert abs(fd_jac(lambda k: s.ov(s.fock(s.rot(k))) , s.m) - s.K).max() < 1e-6
    for b in (0.0, 0.3):
        J = fd_jac(lambda k: s.ov(s.step(s.rot(k), b)), s.m)
        assert abs(J - (b*np.eye(s.m) - s.K)/(s.Om + b)[:, None]).max() < 1e-6
    iu = np.triu_indices(s.n)
    def full(x):
        M = np.zeros((s.n, s.n)); M[iu] = x; M = M + M.T - np.diag(np.diag(M))
        return (s.C.T@s.step(s.D0 + s.C@M@s.C.T)@s.C)[iu]
    mu = np.linalg.eigvals(fd_jac(full, len(iu[0])))
    pred = np.sort(np.r_[-s.lam, np.zeros(len(mu) - s.m)])
    assert abs(mu.imag).max() < 1e-5 and abs(np.sort(mu.real) - pred).max() < 1e-5
    h, I = 3e-4, np.eye(s.m)
    curv = lambda u: (s.energy(s.rot(h*u)) + s.energy(s.rot(-h*u)) - 2*s.E0)/h**2
    H = np.diag([curv(u) for u in I])
    for p in range(s.m):
        for q in range(p):
            H[p, q] = H[q, p] = (curv(I[p] + I[q]) - H[p, p] - H[q, q])/2
    assert abs(H - 4*(np.diag(s.Om) + s.K)).max() < 3e-4   # O(h^2) truncation on core rotations
    w = np.linalg.eigvalsh(H)
    s.nneg = int((w < 0).sum())
    assert s.nneg == int((s.lam < -1).sum())
    print(f"{name}: E0 = {s.E0:.6f} Eh, gap = {s.Om.min():.5f} Eh, ov pairs = {s.m}")
    print(f"  lam_min = {s.lam[0]:.5f}, lam_max = {s.lam[-1]:.5f} (dimensionless)")
    print(f"  FD Hessian: lowest eig = {w[0]:.4f} Eh, negative eigs = {s.nneg}")

def thresholds(s):
    astar = 2/(1 + s.lam[-1])
    dist = lambda **kw: norm(s.run(s.noisy(1e-4), 800, **kw) - s.D0)
    assert dist(b=1.1*s.bstar) < 1e-9 and dist(b=0.9*s.bstar) > 1e-3
    assert dist(alpha=0.95*astar) < 1e-9 and dist(alpha=1.05*astar) > 1e-3
    print(f"  b* = {s.bstar:.5f} Eh, alpha* = {astar:.5f} (both bracketed by real runs)")

def iterates(s, vec, mu):
    D, seq = s.rot(1e-4*vec), []
    for _ in range(5):
        seq.append(s.ov(D)@vec); D = s.step(D)
    ratio = np.array(seq[1:])/np.array(seq[:-1])
    assert abs(ratio/mu - 1).max() < 2e-3
    print("  kappa_n (rad): " + " ".join(f"{x:.3e}" for x in seq))
    print(f"  measured first ratio = {ratio[0]:.5f}, predicted -lam = {mu:.5f}")

# water: convergent case
r, ang = 1.81, 104.5
x, z = r*np.sin(np.radians(ang/2)), r*np.cos(np.radians(ang/2))
print(f"input H2O: r(OH) = {r} bohr, angle = {ang} deg")
W = System([('O', (0, 0, 0)), ('H', (x, 0, z)), ('H', (-x, 0, z))], '6-31g')
Dg = W.Sh@scf.hf.init_guess_by_minao(W.mol)@W.Sh/2
W.analyse(W.step(W.run(Dg, 400, alpha=0.5))); verify(W, "H2O/6-31G")
rho = abs(W.lam).max()
assert rho < 1 and norm(W.run(W.noisy(1e-2), 400) - W.D0) < 1e-9
k = W.ov(W.noisy(1e-5))
for _ in range(1500):
    k = W.ov(W.step(W.rot(1e-5*k/norm(k))))
k = 1e-5*k/norm(k)
k1 = W.ov(W.step(W.rot(k))); k2 = W.ov(W.step(W.rot(k1)))
rate = np.sqrt(norm(k2)/norm(k))
assert abs(rate - rho) < 1e-3
print(f"  rho = {rho:.5f}, measured rate = {rate:.5f}, signed ratio = {k1@k/(k@k):.5f}")
print(f"  steps per decade = {-1/np.log10(rho):.2f}")

# H2 minimal basis: oscillation at a minimum
def h2(R): return System([('H', (0, 0, 0)), ('H', (0, 0, R))], 'sto-3g').analyse(np.full((2, 2), 0.5))
for R in (1.4, 6.0):
    A = h2(R); verify(A, f"H2/STO-3G R = {R} bohr")
    hm = A.C.T@A.h@A.C
    dh, Jgg, Jgu, Kgu = hm[1, 1] - hm[0, 0], A.gm[0, 0, 0, 0], A.gm[0, 0, 1, 1], A.gm[0, 1, 0, 1]
    assert abs(dh + 2*Jgu - Kgu - Jgg - (A.e[1] - A.e[0])) < 1e-10
    assert abs(3*Kgu - Jgu - fd_jac(lambda k: A.ov(A.fock(A.rot(k))), 1)[0, 0]) < 1e-7
    print(f"  dh = {dh:.5f}, Jgg = {Jgg:.5f}, Jgu = {Jgu:.5f}, Kgu = {Kgu:.5f} Eh")
    print(f"  Omega = {A.Om[0]:.5f}, K = {A.K[0,0]:.5f}, Omega+K = {A.Om[0]+A.K[0,0]:.5f} Eh")
assert A.lam[0] > 1 and A.nneg == 0
iterates(A, np.ones(1), -A.lam[0])
Da = A.run(A.noisy(1e-4), 300); Db = A.step(Da)
assert norm(A.step(Db) - Da) < 1e-9 and norm(Db - Da) > 0.1 and A.energy(Da) > A.E0
print(f"  two-cycle: electrons on atom 1 = {2*Da[0,0]:.4f} / {2*Db[0,0]:.4f}")
print(f"  two-cycle: E - E0 = {A.energy(Da)-A.E0:.5f} Eh")
thresholds(A)
Rc = brentq(lambda R: h2(R).lam[0] - 1, 1.4, 8.0, xtol=1e-10)
lo, hi = h2(0.97*Rc), h2(1.03*Rc)
assert norm(lo.run(lo.noisy(1e-4), 800) - lo.D0) < 1e-9
assert norm(hi.run(hi.noisy(1e-4), 800) - hi.D0) > 1e-3
print(f"critical R (lam = 1, minimal basis) = {Rc:.4f} bohr = {Rc*BOHR_A:.4f} angstrom")
print(f"  lam(0.97 Rc) = {lo.lam[0]:.4f}, lam(1.03 Rc) = {hi.lam[0]:.4f}")
B = System([('H', (0, 0, 0)), ('H', (0, 0, 8.0))], '6-31g')
B.analyse(B.run(np.full((4, 4), 0.25), 400, b=0.5, perms=([2, 3, 0, 1],)))
verify(B, "H2/6-31G R = 8.0 bohr")
assert B.lam[-1] > 1 and B.nneg == 0
thresholds(B)

# square H4 with the diagonal orbital occupied: aufbau saddle
side = 2.0; d = side/np.sqrt(2)
sq = [('H', (d, 0, 0)), ('H', (0, d, 0)), ('H', (-d, 0, 0)), ('H', (0, -d, 0))]
c1, c2 = np.array([1, 1, 1, 1])/2, np.array([1, 0, -1, 0])/np.sqrt(2)
G4 = np.outer(c1, c1) + np.outer(c2, c2)
Q = System(sq, 'sto-3g')
Q.analyse(Q.run(G4, 400, b=0.5, perms=([2, 1, 0, 3], [0, 3, 2, 1])))
verify(Q, f"H4/STO-3G square side {side} bohr, saddle")
assert Q.lam[0] < -1 < Q.lam[-1] and 0 < Q.nneg < Q.m
v = Q.vec[:, 0]
print("  all lam: " + " ".join(f"{t:.5f}" for t in Q.lam))
print(f"  unstable mode: Omega = {v@(Q.Om*v):.5f} Eh, K = {v@Q.K@v:.5f} Eh")
iterates(Q, v, -Q.lam[0])
t = 0.02
dE, dEp = Q.energy(Q.rot(t*v)) - Q.E0, 2*(1 + Q.lam[0])*t*t*(v@(Q.Om*v))
assert dE < 0 and abs(dE/dEp - 1) < 1e-2
print(f"  E - E0 at {t} rad: direct {dE:.4e} Eh, quadratic {dEp:.4e} Eh")
for kw in ({'b': 0.2}, {'b': 1.0}, {'b': 5.0}, {'alpha': 0.5}, {'alpha': 0.05}):
    assert norm(Q.run(Q.noisy(1e-6), 1500, **kw) - Q.D0) > 1e-4
print("  escapes for b = 0.2, 1, 5 Eh and alpha = 0.5, 0.05")
Q2 = System(sq, 'sto-3g').analyse(Q.run(Q.noisy(1e-3), 1500, b=0.3))
verify(Q2, "H4/STO-3G state reached after escape")
assert Q2.nneg == 0 and Q2.E0 < Q.E0
print(f"  lowering E(saddle) - E(min) = {Q.E0-Q2.E0:.5f} Eh")

# saddle H4 plus distant stretched H2: lam > 1 does not imply a minimum
T = System(sq + [('H', (0, 0, 30.0)), ('H', (0, 0, 36.0))], 'sto-3g')
G6 = np.zeros((6, 6)); G6[:4, :4] = G4; G6[4:, 4:] = 0.5
T.analyse(T.run(G6, 600, b=0.5, perms=([2, 1, 0, 3, 4, 5], [0, 3, 2, 1, 4, 5])))
verify(T, "H4 saddle + H2 at z = 30, 36 bohr")
assert T.lam[-1] > 1 and T.nneg >= 1
print("no test failed")
```

It prints:

```
input H2O: r(OH) = 1.81 bohr, angle = 104.5 deg
H2O/6-31G: E0 = -75.983982 Eh, gap = 0.70499 Eh, ov pairs = 40
  lam_min = -0.51805, lam_max = 0.59081 (dimensionless)
  FD Hessian: lowest eig = 1.4396 Eh, negative eigs = 0
  rho = 0.59081, measured rate = 0.59081, signed ratio = -0.59082
  steps per decade = 4.38
H2/STO-3G R = 1.4 bohr: E0 = -1.116714 Eh, gap = 1.24847 Eh, ov pairs = 1
  lam_min = -0.09595, lam_max = -0.09595 (dimensionless)
  FD Hessian: lowest eig = 4.5147 Eh, negative eigs = 0
  dh = 0.77719, Jgg = 0.67459, Jgu = 0.66356, Kgu = 0.18126 Eh
  Omega = 1.24847, K = -0.11979, Omega+K = 1.12868 Eh
H2/STO-3G R = 6.0 bohr: E0 = -0.645077 Eh, gap = 0.18266 Eh, ov pairs = 1
  lam_min = 2.41662, lam_max = 2.41662 (dimensionless)
  FD Hessian: lowest eig = 2.4963 Eh, negative eigs = 0
  dh = 0.01287, Jgg = 0.46746, Jgu = 0.47064, Kgu = 0.30402 Eh
  Omega = 0.18266, K = 0.44142, Omega+K = 0.62408 Eh
  kappa_n (rad): 1.000e-04 -2.417e-04 5.840e-04 -1.411e-03 3.411e-03
  measured first ratio = -2.41662, predicted -lam = -2.41662
  two-cycle: electrons on atom 1 = 0.0017 / 1.9983
  two-cycle: E - E0 = 0.31811 Eh
  b* = 0.12938 Eh, alpha* = 0.58537 (both bracketed by real runs)
critical R (lam = 1, minimal basis) = 4.2690 bohr = 2.2591 angstrom
  lam(0.97 Rc) = 0.9121, lam(1.03 Rc) = 1.0911
H2/6-31G R = 8.0 bohr: E0 = -0.764298 Eh, gap = 0.12909 Eh, ov pairs = 3
  lam_min = -0.17056, lam_max = 2.53938 (dimensionless)
  FD Hessian: lowest eig = 1.6621 Eh, negative eigs = 0
  b* = 0.10322 Eh, alpha* = 0.56507 (both bracketed by real runs)
H4/STO-3G square side 2.0 bohr, saddle: E0 = -1.707360 Eh, gap = 0.25475 Eh, ov pairs = 4
  lam_min = -1.54494, lam_max = -0.06512 (dimensionless)
  FD Hessian: lowest eig = -0.5553 Eh, negative eigs = 1
  all lam: -1.54494 -0.19241 -0.10399 -0.06512
  unstable mode: Omega = 0.25475 Eh, K = -0.39357 Eh
  kappa_n (rad): 1.000e-04 1.545e-04 2.387e-04 3.688e-04 5.697e-04
  measured first ratio = 1.54494, predicted -lam = 1.54494
  E - E0 at 0.02 rad: direct -1.1100e-04 Eh, quadratic -1.1106e-04 Eh
  escapes for b = 0.2, 1, 5 Eh and alpha = 0.5, 0.05
H4/STO-3G state reached after escape: E0 = -1.776770 Eh, gap = 0.39357 Eh, ov pairs = 4
  lam_min = -0.65123, lam_max = 0.26783 (dimensionless)
  FD Hessian: lowest eig = 0.5541 Eh, negative eigs = 0
  lowering E(saddle) - E(min) = 0.06941 Eh
H4 saddle + H2 at z = 30, 36 bohr: E0 = -2.352437 Eh, gap = 0.13582 Eh, ov pairs = 9
  lam_min = -1.54494, lam_max = 2.41662 (dimensionless)
  FD Hessian: lowest eig = -0.5553 Eh, negative eigs = 1
no test failed
```
